**Spin and density gratings in an n-type quantum well**

The program tests D_s = nζ_n′/(e/μ_n + k_ee n + k_eh p) for an electron-spin grating and D_a = (ζ_n′ + ζ_p′)/[e/(μ_n n) + e/(μ_p p) + k_eh n0²/(np)] for a density grating. Here n0 is the doping density, p the photoexcited hole density, n = n0 + p, ζ′ the derivative of chemical potential with respect to density, μ the mobility against the lattice, and k the friction constant between carrier species. It asserts that both formulas agree within 3 % with a nonlinear three-fluid simulation in which neutrality is not imposed. It also asserts that switching off the charge makes the electron-density grating decay more than ten times faster, and that sufficiently mobile holes reverse the order of the two gratings. Further assertions cover the stiffness, the friction constants, the remaining charge and the spin left after recombination. For rough GaAs parameters at 300 K the output gives D_s ≈ 101 cm²/s and D_a ≈ 8.3 cm²/s, with hole-lattice friction supplying 96 % of the series resistance. The program also sizes Pauli blocking, exchange, the mean free path and higher subbands; spin precession in (001) wells is not included.

## Numerical verification

```python
"""
Why an electron-spin grating in an n-type quantum well can diffuse faster than a
carrier-density grating.  Results under test (n = n0 + p, weak gratings):
  D_spin = n*sn / (e/mu_n + k_ee*n + k_eh*p)
  D_pair = (sn + sp) / (e/(mu_n*n) + e/(mu_p*p) + k_eh*n0**2/(n*p))
n0: doping density, p: mean photoexcited hole density, sn, sp: stiffness
d(chemical potential)/d(density) of electrons and holes, mu_n, mu_p: mobilities
against the lattice, k_ee: friction constant between opposite electron spins,
k_eh: friction constant between electrons and holes.
Quantities are SI inside the program, except that the grating simulation counts
time in ps and the time integrations scale densities by n0; printed units are stated.
"""
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad, simpson, solve_ivp
from scipy.interpolate import CubicSpline

e, hbar, kB, m0 = sc.e, sc.hbar, sc.k, sc.m_e
# ---- rough parameters of a GaAs quantum well at room temperature; the growth-axis
# hole mass is a generic value (along [110] it is about 0.67 m0)
T, width, eps_r = 300.0, 8e-9, 12.9
m_e, m_h, m_h_growth = 0.067 * m0, 0.20 * m0, 0.50 * m0
n0, p = 2e15, 2e14
mu_n, mu_p = 0.5, 0.03
period, tau_rec, tau_spin = 4e-6, 1e-9, 1e-9
n, kT, eps = n0 + p, kB * T, eps_r * sc.epsilon_0
q_grating = 2 * np.pi / period
coul = e**2 / (2 * eps)                    # sheet interaction is coul/q
g_e, g_h = m_e / (np.pi * hbar**2), m_h / (np.pi * hbar**2)


def stiffness(density, g):
    return 1 / (g * -np.expm1(-density / (g * kT)))


sn, sp = stiffness(n, g_e), stiffness(p, g_h)


def fermi_density(eta, g):
    return g * kT * quad(lambda x: 1 / (np.exp(x - eta) + 1), 0, 60)[0]


for dens, g, s in ((n, g_e, sn), (p, g_h, sp)):
    eta = np.log(np.expm1(dens / (g * kT)))
    assert abs(fermi_density(eta, g) / dens - 1) < 1e-6
    slope = (fermi_density(eta + 1e-3, g) - fermi_density(eta - 1e-3, g)) / (2e-3 * kT)
    assert abs(s * slope - 1) < 1e-4

# ---- screened interaction with the form factor of the lowest well state
nz = 80
z = (np.arange(nz) + 0.5) * width / nz
prob = 2 * np.sin(np.pi * z / width)**2 / nz
distance = np.abs(z[:, None] - z[None, :])
q_table = np.linspace(0, 4e9, 601)
form = CubicSpline(q_table, [prob @ np.exp(-qq * distance) @ prob for qq in q_table])
kappa = coul * (1 / sn + 1 / sp)


def W(q):
    return coul * form(q) / (q + kappa * form(q))


def friction_constant(m1, m2):
    red = m1 * m2 / (m1 + m2)
    q = np.linspace(0, 6 * np.sqrt(8 * red * kT) / hbar, 2001)
    integral = simpson(q**2 * W(q)**2 * np.exp(-(hbar * q)**2 / (8 * red * kT)), x=q)
    return np.sqrt(red / (2 * np.pi * kT)) * integral / (4 * kT)


def friction_from_drift(m1, m2):
    """Momentum loss of two Maxwellian gases in Born scattering at finite drift."""
    red = m1 * m2 / (m1 + m2)
    vth = np.sqrt(2 * kT / red)
    v = np.linspace(1e-4, 6, 401) * vth
    theta = (np.arange(400) + 0.5) * 2 * np.pi / 400
    transfer = 2 * red * v[:, None] / hbar * np.sin(theta / 2)
    loss = red / hbar**3 * np.mean((1 - np.cos(theta)) * W(transfer)**2, axis=1)
    phi = np.arange(64) * 2 * np.pi / 64
    drift = 0.05 * vth
    rel2 = v[:, None]**2 + drift**2 - 2 * v[:, None] * drift * np.cos(phi)
    dist = red / (2 * np.pi * kT) * np.exp(-red * rel2 / (2 * kT))
    ang = 2 * np.pi * np.mean(dist * np.cos(phi), axis=1)
    return simpson(v * ang * red * v * loss, x=v) / drift


k_ee, k_eh = friction_constant(m_e, m_e), friction_constant(m_e, m_h)
assert abs(friction_from_drift(m_e, m_e) / k_ee - 1) < 0.01
assert abs(friction_from_drift(m_e, m_h) / k_eh - 1) < 0.01


def friction_pauli(spin_density):
    """Same friction between opposite spins, with Fermi occupations."""
    eta = np.log(np.expm1(spin_density * 2 / (g_e * kT)))
    k0 = np.sqrt(2 * m_e * kT) / hbar
    Q = np.linspace(0.01, 7, 141)[:, None, None]
    u = np.linspace(-5, 5, 101)[None, :, None]
    y = np.linspace(0, 6, 81)[None, None, :]
    occupied = 1 / (np.exp((u - Q / 2)**2 + y**2 - eta) + 1)
    empty = 1 / (1 + np.exp(eta - (u + Q / 2)**2 - y**2))
    Q1, u1 = Q[:, 0, 0], u[0, :, 0]
    S = 2 * simpson(occupied * empty, x=y[0, 0], axis=2)
    S = S * m_e / (2 * np.pi * hbar * Q1[:, None])
    inner = simpson(S**2 * np.exp(-2 * Q1[:, None] * u1), x=u1, axis=1)
    inner = inner * 2 * Q1 * kT / hbar / (2 * np.pi)
    q = Q1 * k0
    total = simpson(q**3 * W(q)**2 * inner, x=q) / (2 * np.pi)
    return total / (4 * kT) / spin_density**2


assert abs(friction_pauli(1e-3 * n / 2) / k_ee - 1) < 0.02
k_ee_pauli = friction_pauli(n / 2)
assert k_ee_pauli < k_ee

# ---- derived diffusivities
D_n, D_p = mu_n * n * sn / e, mu_p * p * sp / e


def D_spin_formula(kee):
    return n * sn / (e / mu_n + kee * n + k_eh * p)


D_spin = D_spin_formula(k_ee)
R_parts = np.array([e / (mu_n * n), e / (mu_p * p), k_eh * n0**2 / (n * p)])
D_pair = (sn + sp) / R_parts.sum()

# ---- three fluids: spin up, spin down, holes
k_matrix = np.array([[0, k_ee, k_eh], [k_ee, 0, k_eh], [k_eh, k_eh, 0]])
charge = np.array([-1.0, -1.0, 1.0])


def friction_matrix(dens, mu_hole=mu_p):
    lattice = np.array([e / mu_n, e / mu_n, e / mu_hole])
    diagonal = lattice + dens @ k_matrix
    return diagonal[..., None] * np.eye(3) - dens[..., :, None] * k_matrix


def linear_modes(q, mu_hole=mu_p):
    """Return spin rate, slow density rate, fast rate, remaining charge share."""
    dens = np.array([n / 2, n / 2, p])
    energy = np.diag([2 * sn, 2 * sn, sp]) + coul / q * np.outer(charge, charge)
    M = q**2 * np.linalg.solve(friction_matrix(dens, mu_hole), np.diag(dens) @ energy)
    rates, vec = np.linalg.eig(M)
    rates, vec = rates.real, vec.real
    spin = int(np.argmax(np.abs(vec[0] - vec[1])))
    rest = sorted((i for i in range(3) if i != spin), key=lambda i: rates[i])
    slow = vec[:, rest[0]]
    return rates[spin], rates[rest[0]], rates[rest[1]], (charge @ slow) / slow[2]


spin_rate, pair_rate, fast_rate, charge_share = linear_modes(q_grating)
assert abs(spin_rate / (D_spin * q_grating**2) - 1) < 1e-6
assert abs(pair_rate / (D_pair * q_grating**2) - 1) < 0.02
R_e = (e / mu_n - k_eh * n0) / n
charge_formula = (sn - D_pair * R_e) / (coul / q_grating)
assert abs(charge_formula / charge_share - 1) < 0.08   # next order in the small share

# hole mobility at which both gratings would diffuse equally fast
room = (sn + sp) / D_spin - R_parts[0] - R_parts[2]
assert room > 0
mu_equal = e / (p * room)
low, high = linear_modes(q_grating, 0.8 * mu_equal), linear_modes(q_grating, 1.25 * mu_equal)
assert low[0] > low[1] and high[0] < high[1]

# ---- nonlinear simulation in real space, no neutrality imposed
N = 32
h = period / N
wave = np.cos(2 * np.pi * np.arange(N) / N)
q_fft = 2 * np.pi * np.fft.rfftfreq(N, h)
kernel = np.zeros_like(q_fft)
kernel[1:] = coul / q_fft[1:]


def simulate(spin_amp, pair_amp, t1, t2, charged=True):
    """Decay rates of electron spin and electron density between t1 and t2 (in ps)."""
    start = np.stack([n / 2 + (pair_amp + spin_amp) / 2 * wave,
                      n / 2 + (pair_amp - spin_amp) / 2 * wave,
                      p + pair_amp * wave], axis=1) / n0

    def rhs(t, y):
        d = y.reshape(N, 3) * n0
        pot = np.fft.irfft(kernel * np.fft.rfft(d @ charge), N) if charged else np.zeros(N)
        level = kT * np.log(np.expm1(d * np.array([2 / g_e, 2 / g_e, 1 / g_h]) / kT))
        level = level + pot[:, None] * charge
        force = -(np.roll(level, -1, axis=0) - level) / h
        face = (np.roll(d, -1, axis=0) + d) / 2
        flux = np.linalg.solve(friction_matrix(face), (face * force)[..., None])[..., 0]
        return (-(flux - np.roll(flux, 1, axis=0)) / h / n0 * 1e-12).ravel()

    sol = solve_ivp(rhs, (0, t2), start.ravel(), method="BDF", t_eval=[t1, t2],
                    rtol=1e-6, atol=1e-10)
    assert sol.success
    d = sol.y.T.reshape(2, N, 3)
    spin = wave @ (d[..., 0] - d[..., 1]).T
    elec = wave @ (d[..., 0] + d[..., 1]).T
    pick = spin if spin_amp else elec
    return np.log(pick[0] / pick[1]) / ((t2 - t1) * 1e-12)


D_spin_sim = simulate(0.9 * p, 0.0, 5, 60) / q_grating**2
D_pair_sim = simulate(0.0, 0.1 * p, 20, 200) / q_grating**2
D_pair_deep = simulate(0.0, 0.8 * p, 20, 200) / q_grating**2
D_uncharged = simulate(0.0, 0.1 * p, 1, 15, charged=False) / q_grating**2
assert abs(D_spin_sim / D_spin - 1) < 0.03
assert abs(D_pair_sim / D_pair - 1) < 0.03
assert D_uncharged > 10 * D_pair_sim
assert D_spin > D_pair

# ---- spin left in the electron gas after recombination with unpolarized holes
B = 1 / (tau_rec * n)


def recombine(t, y):
    return [-B * y[0] * y[2] * n0, -B * y[1] * y[2] * n0, -B * (y[0] + y[1]) * y[2] * n0]


end = solve_ivp(recombine, (0, 40 * tau_rec), [(n + p) / 2 / n0, (n - p) / 2 / n0, p / n0],
                method="LSODA", rtol=1e-9, atol=1e-12).y[:, -1]
spin_left = (end[0] - end[1]) * n0 / p
assert abs(spin_left / (n0 / (n0 + p)) - 1) < 1e-4

# ---- sizes of neglected effects
rng = np.random.default_rng(1)
k_spread = np.sqrt(m_e * kT) / hbar
pairs = rng.normal(size=(200000, 2, 2)) * k_spread
mean_W = np.mean(W(np.hypot(*(pairs[:, 0] - pairs[:, 1]).T)))
softening = mean_W / (2 * sn)
path = np.sqrt(2 * kT / m_e) * m_e * mu_n / e
gap_e = 3 * (np.pi * hbar / width)**2 / (2 * m_e)
gap_h = 3 * (np.pi * hbar / width)**2 / (2 * m_h_growth)

cm2 = 1e4


def show(label, value, unit, digits=4):
    print(f"{label}: {value:.{digits}g} {unit}")


show("temperature", T, "K")
show("well width", width * 1e9, "nm")
show("relative permittivity", eps_r, "")
show("electron mass", m_e / m0, "m0")
show("in-plane hole mass", m_h / m0, "m0")
show("growth-axis hole mass", m_h_growth / m0, "m0")
show("doping density n0", n0 / 1e4, "cm^-2")
show("photoexcited hole density p", p / 1e4, "cm^-2")
show("electron mobility", mu_n * cm2, "cm2/Vs")
show("hole mobility", mu_p * cm2, "cm2/Vs")
show("grating period", period * 1e6, "um")
show("recombination time", tau_rec * 1e9, "ns")
show("spin lifetime", tau_spin * 1e9, "ns")
show("thermal energy kT", kT / e * 1e3, "meV")
show("electron n*stiffness", n * sn / e * 1e3, "meV")
show("hole p*stiffness", p * sp / e * 1e3, "meV")
show("electron diffusivity without drag", D_n * cm2, "cm2/s")
show("hole diffusivity without drag", D_p * cm2, "cm2/s")
show("spin drag / lattice friction", k_ee * n * mu_n / e, "", 3)
show("hole drag on spin / lattice friction", k_eh * p * mu_n / e, "", 3)
show("spin diffusivity, formula", D_spin * cm2, "cm2/s")
show("spin diffusivity, simulation (contrast 0.9)", D_spin_sim * cm2, "cm2/s")
show("density diffusivity, formula", D_pair * cm2, "cm2/s")
show("density diffusivity, simulation (contrast 0.1)", D_pair_sim * cm2, "cm2/s")
show("density diffusivity, simulation (contrast 0.8)", D_pair_deep * cm2, "cm2/s")
show("electron-density diffusivity, charge off", D_uncharged * cm2, "cm2/s")
show("ratio spin/density diffusivity", D_spin / D_pair, "", 3)
for name, part in zip(("electron-lattice", "hole-lattice", "electron-hole"), R_parts):
    show(f"series resistance share, {name}", 100 * part / R_parts.sum(), "%", 3)
show("charge relaxation time, inertia neglected", 1e12 / fast_rate, "ps", 3)
show("remaining charge share, matrix", 100 * charge_share, "%", 3)
show("remaining charge share, formula", 100 * charge_formula, "%", 3)
show("hole mobility for equal diffusion", mu_equal * cm2, "cm2/Vs", 3)
for lam in (2e-6, 4e-6, 8e-6):
    r = linear_modes(2 * np.pi / lam)
    ts, td = 1e12 / (r[0] + 1 / tau_spin), 1e12 / (r[1] + 1 / tau_rec)
    print(f"period {lam*1e6:.0f} um: 1/e time spin {ts:.1f} ps, density {td:.1f} ps")
left_s = np.exp(-1e-10 * (D_spin * q_grating**2 + 1 / tau_spin))
left_d = np.exp(-1e-10 * (D_pair * q_grating**2 + 1 / tau_rec))
show("spin amplitude left after 100 ps", 100 * left_s, "%", 3)
show("density amplitude left after 100 ps", 100 * left_d, "%", 3)
show("Pauli blocking: drag factor", k_ee_pauli / k_ee, "", 3)
show("spin diffusivity with Pauli-blocked drag", D_spin_formula(k_ee_pauli) * cm2, "cm2/s", 3)
show("exchange softening of spin stiffness", 100 * softening, "%", 2)
show("electron mean free path", path * 1e9, "nm", 3)
show("q times mean free path", q_grating * path, "", 2)
show("second electron level, Boltzmann factor", np.exp(-gap_e / kT), "", 2)
show("second hole level, Boltzmann factor", np.exp(-gap_h / kT), "", 2)
show("electron spin left after recombination", 100 * spin_left, "%", 3)
show("initial spin loss rate by recombination", B * p / 1e9, "1/ns", 2)
print("all assertions hold")
```

Output:

```
temperature: 300 K
well width: 8 nm
relative permittivity: 12.9 
electron mass: 0.067 m0
in-plane hole mass: 0.2 m0
growth-axis hole mass: 0.5 m0
doping density n0: 2e+11 cm^-2
photoexcited hole density p: 2e+10 cm^-2
electron mobility: 5000 cm2/Vs
hole mobility: 300 cm2/Vs
grating period: 4 um
recombination time: 1 ns
spin lifetime: 1 ns
thermal energy kT: 25.85 meV
electron n*stiffness: 29.98 meV
hole p*stiffness: 25.97 meV
electron diffusivity without drag: 149.9 cm2/s
hole diffusivity without drag: 7.792 cm2/s
spin drag / lattice friction: 0.429 
hole drag on spin / lattice friction: 0.0587 
spin diffusivity, formula: 100.7 cm2/s
spin diffusivity, simulation (contrast 0.9): 100.4 cm2/s
density diffusivity, formula: 8.298 cm2/s
density diffusivity, simulation (contrast 0.1): 8.252 cm2/s
density diffusivity, simulation (contrast 0.8): 8.252 cm2/s
electron-density diffusivity, charge off: 147.7 cm2/s
ratio spin/density diffusivity: 12.1 
series resistance share, electron-lattice: 0.526 %
series resistance share, hole-lattice: 96.4 %
series resistance share, electron-hole: 3.08 %
charge relaxation time, inertia neglected: 0.847 ps
remaining charge share, matrix: 2.9 %
remaining charge share, formula: 2.98 %
hole mobility for equal diffusion: 6.25e+03 cm2/Vs
period 2 um: 1/e time spin 10.0 ps, density 109.3 ps
period 4 um: 1/e time spin 38.7 ps, density 328.7 ps
period 8 um: 1/e time spin 138.6 ps, density 661.7 ps
spin amplitude left after 100 ps: 7.54 %
density amplitude left after 100 ps: 73.7 %
Pauli blocking: drag factor: 0.748 
spin diffusivity with Pauli-blocked drag: 109 cm2/s
exchange softening of spin stiffness: 7.8 %
electron mean free path: 70.2 nm
q times mean free path: 0.11 
second electron level, Boltzmann factor: 3.8e-05 
second hole level, Boltzmann factor: 0.26 
electron spin left after recombination: 90.9 %
initial spin loss rate by recombination: 0.091 1/ns
all assertions hold
```
